\section*{Circular transmission-line resistance of a disc contact facing a ring contact}

\section{The current under the disc}

Q: You want the resistance between a metal disc and a metal ring around it, both lying on a thin conducting layer. The current enters the layer somewhere under the disc, and you don't know where. How can you begin?

A: By letting the layer decide. Let the disc have radius $a$, and let the ring extend from $b=a+d$ to $c$. The bare layer has sheet resistance $R_s$, and the layer under metal has $R_K$, which may differ. The interface has specific contact resistivity $\rho_c$: a voltage $u$ across it drives a current density $u/\rho_c$. I assume steady current, axial symmetry, metals that are equipotentials, no leakage below the layer, and a layer thin enough for its potential $\phi(r)$ to be uniform over its depth.

Let $I(r)$ be the outward current in the layer, and let $u=V_{\rm disc}-\phi$. A circle of radius $r$ has length $2\pi r$, so Ohm's law reads $I=-(2\pi r/R_K)\,d\phi/dr$. Since $V_{\rm disc}$ is constant, $du/dr=-d\phi/dr$. The current that the metal feeds into an annulus of area $2\pi r\,dr$ adds to $I$. Therefore
\begin{equation}
\frac{du}{dr}=\frac{R_K I}{2\pi r},\qquad
\frac{dI}{dr}=\frac{2\pi r\,u}{\rho_c}.
\end{equation}
The first equation gives $I=(2\pi r/R_K)u'$. Inserting this in the second and dividing by $2\pi r/R_K$,
\begin{equation}
u''+\frac{u'}{r}=\frac{u}{L^2},\qquad L=\sqrt{\rho_c/R_K}.
\label{eq:bessel}
\end{equation}
This is the modified Bessel equation of order zero in $r/L$. The length $L$ is the transfer length.

Q: Its general solution has two parts, $I_0(r/L)$ and $K_0(r/L)$. Do you drop $K_0$ merely because it diverges?

A: There is a physical reason. Near the centre $K_0(r/L)\simeq-\ln r+\text{const}$. A part $BK_0$ in $u$ would give $I\to(2\pi r/R_K)(-B/r)=-2\pi B/R_K$ at $r=0$, a finite current supplied by a single point. There is no such source, so $B=0$ and $u=A\,I_0(r/L)$. With $I_0'=I_1$,
\begin{equation}
I(r)=\frac{2\pi rA}{R_KL}\,I_1(r/L),\qquad
\frac{u(a)}{I(a)}=\frac{R_KL}{2\pi a}\,\frac{I_0(a/L)}{I_1(a/L)} .
\label{eq:disc}
\end{equation}
The second expression is the disc's contribution to the resistance: the voltage between the metal and the layer at the rim, divided by the whole current.

Q: Does this say where the current crosses?

A: Yes. The share that crosses within one $L$ of the rim is $1-I(a-L)/I(a)$. For $a\gg L$, $I_1(x)\simeq e^x/\sqrt{2\pi x}$ turns this into $1-e^{-1}\sqrt{1-L/a}$, close to $1-1/e=0.632$. The inner part of a large disc is nearly idle.

\section{The gap and the ring}

Q: In the gap no current enters or leaves. Is the ring then just the disc turned inside out?

A: The gap is as you say. With $I$ constant,
\begin{equation}
\phi(a)-\phi(b)=\int_a^b\frac{R_sI}{2\pi r}\,dr=\frac{R_sI}{2\pi}\ln\frac ba .
\end{equation}
The ring needs its signs afresh, because current now leaves the layer. Put $v=\phi-V_{\rm ring}$. Then
\begin{equation}
\frac{dv}{dr}=-\frac{R_KI}{2\pi r},\qquad \frac{dI}{dr}=-\frac{2\pi r\,v}{\rho_c}.
\end{equation}
Both signs have changed, so eliminating $I$ gives equation~\eqref{eq:bessel} again, with $v$ for $u$. The origin is outside the ring, so both solutions stay: $v=AI_0(r/L)+BK_0(r/L)$. With $K_0'=-K_1$,
\begin{equation}
I(r)=-\frac{2\pi r}{R_K}v'=\frac{2\pi r}{R_KL}\left[BK_1(r/L)-AI_1(r/L)\right].
\end{equation}
No current passes the outer edge of the ring, since the layer beyond it has no other contact. Write $\beta=b/L$ and $\gamma=c/L$. The condition $I(c)=0$ requires $BK_1(\gamma)=AI_1(\gamma)$, which holds for $A\propto K_1(\gamma)$, $B\propto I_1(\gamma)$. Hence
\begin{equation}
\frac{v(b)}{I(b)}=\frac{R_KL}{2\pi b}F,\qquad
F=\frac{I_0(\beta)K_1(\gamma)+K_0(\beta)I_1(\gamma)}
{K_1(\beta)I_1(\gamma)-I_1(\beta)K_1(\gamma)} .
\end{equation}
The three voltages are in series and carry the same current, so they add:
\begin{equation}
R=\frac{R_s}{2\pi}\ln\frac ba+\frac{R_KL}{2\pi}
\left[\frac1a\frac{I_0(a/L)}{I_1(a/L)}+\frac Fb\right].
\label{eq:full}
\end{equation}

Q: How wide must the ring be before its outer edge can be forgotten?

A: As $\gamma\to\infty$, $K_1(\gamma)/I_1(\gamma)\to0$ and $F\to K_0(\beta)/K_1(\beta)$. To find the remainder, bring the difference to a common denominator. The terms in $K_0(\beta)K_1(\beta)I_1(\gamma)$ cancel, leaving
\begin{equation}
F-\frac{K_0(\beta)}{K_1(\beta)}=
\frac{K_1(\gamma)\,[I_0(\beta)K_1(\beta)+I_1(\beta)K_0(\beta)]}
{K_1(\beta)\,[K_1(\beta)I_1(\gamma)-I_1(\beta)K_1(\gamma)]}.
\end{equation}
The bracket in the numerator equals $1/\beta$. Indeed, from $(xK_1)'=-xK_0$ and $(xI_1)'=xI_0$, the derivative of $x(I_0K_1+I_1K_0)$ is $xI_1K_1-xI_0K_0+xI_0K_0-xI_1K_1=0$, and for $x\to0$ the expression tends to 1. For large arguments $K_1(\gamma)/I_1(\gamma)\simeq\pi e^{-2\gamma}$ and $K_1(\beta)^2\simeq\pi e^{-2\beta}/(2\beta)$. Dropping the small second term of the denominator,
\begin{equation}
F-\frac{K_0(\beta)}{K_1(\beta)}\simeq 2e^{-2(c-b)/L}.
\end{equation}
A ring only $3L$ wide, with $b=60$~µm and $L=1.266$~µm, has $F$ raised by 0.00497; the estimate gives 0.00496.

\section{Large radii}

Q: I was promised a logarithm with simple corrections. Replacing each Bessel ratio by 1 looks crude.

A: Then let us find what it discards. Put $y(x)=I_0/I_1$. From $I_0'=I_1$ and $I_1'=I_0-I_1/x$,
\begin{equation}
y'=\frac{I_1^2-I_0(I_0-I_1/x)}{I_1^2}=1-y^2+\frac yx .
\end{equation}
Both functions have the same leading exponential, so $y\to1$. Insert $y=1+c_1/x+c_2/x^2+c_3/x^3+\dots$ and compare powers:
\begin{align}
x^{-1}:&\quad 0=-2c_1+1, & c_1&=\tfrac12,\\
x^{-2}:&\quad -c_1=-c_1^2-2c_2+c_1, & c_2&=\tfrac38,\\
x^{-3}:&\quad -2c_2=-2c_3-2c_1c_2+c_2, & c_3&=\tfrac38 .
\end{align}
For $z=K_0/K_1$, the rules $K_0'=-K_1$ and $K_1'=-K_0-K_1/x$ give $z'=-1+z^2+z/x$. This is the equation obeyed by $y(-x)$, and $z\to1$ too, so its series has the same coefficients with alternating signs:
\begin{equation}
\frac{I_0}{I_1}=1+\frac1{2x}+\frac3{8x^2}+\dots,\qquad
\frac{K_0}{K_1}=1-\frac1{2x}+\frac3{8x^2}-\dots
\end{equation}
The signs of the $1/(2x)$ terms have a geometrical meaning. Going inward from the rim of the disc, one meets less and less interface area per unit of radial distance; going outward from the inner edge of the ring, one meets more.

Now take a wide ring, $a\gg L$ (then $b\gg L$ as well), and the separate condition $R_K=R_s$. Equation~\eqref{eq:full} becomes
\begin{equation}
R=\frac{R_s}{2\pi}\left[\ln\frac ba+L\left(\frac1a+\frac1b\right)
+\frac{L^2}{2}\left(\frac1{a^2}-\frac1{b^2}\right)
+\frac{3L^3}{8}\left(\frac1{a^3}+\frac1{b^3}\right)+\dots\right].
\label{eq:log}
\end{equation}
The first two terms are the logarithmic gap formula with its transfer-length corrections. In the $L^2$ term disc and ring oppose each other, which makes the formula better than the disc's ratio alone suggests. The cancellation is strongest for a narrow gap, where $b$ is close to $a$.

Q: For a narrow gap I would have unrolled the ring and written $R_s(d+2L)/(2\pi a)$.

A: That is the limit $d\ll a$, where $\ln(1+d/a)\simeq d/a$ and $1/b\simeq1/a$: a straight strip of width $2\pi a$, lengthened by $L$ at each end. One may multiply it by $C=(a/d)\ln(1+d/a)$, which restores the gap term. The contact bracket is then $2C/a$ instead of $1/a+1/b$. With $\epsilon=d/a$,
\begin{equation}
\frac1a+\frac1b-\frac{2C}{a}=\frac1a\left[(2-\epsilon+\epsilon^2)-\left(2-\epsilon+\tfrac23\epsilon^2\right)+\dots\right]
\simeq\frac{d^2}{3a^3}.
\end{equation}
The multiplied form therefore underestimates the contact part when the gap is not small beside $a$.

Q: And a disc smaller than $L$?

A: Then the expansion fails, and the opposite one applies. For small $x$, $I_0\simeq1+x^2/4$ and $I_1\simeq(x/2)(1+x^2/8)$, so $I_0/I_1\simeq2/x+x/4$. The disc term becomes
\begin{equation}
\frac{R_KL}{2\pi a}\left(\frac{2L}{a}+\frac{a}{4L}\right)=\frac{\rho_c}{\pi a^2}+\frac{R_K}{8\pi}.
\label{eq:small}
\end{equation}
The whole area now works: the first part is the interface resistance of a uniformly fed disc, and the second is the spreading of that current to the rim.

\section{Numbers for a gallium nitride layer}

Q: Give me a case with engineering numbers.

A: Take rough typical values for an annealed contact on n-type GaN at 300~K: thickness $t=200$~nm, electron density $n=2\times10^{18}$~cm$^{-3}$, mobility $\mu=250$~cm$^2$/Vs, $\rho_c=10^{-5}$~$\Omega\,$cm$^2$. Then
\begin{equation}
R_s=\frac1{en\mu t}=624.2~\Omega/\text{sq},\qquad
L=\sqrt{\frac{10^{-5}}{624.2}}~\text{cm}=1.266~\text{µm}.
\end{equation}
Let $a=50$~µm, $d=10$~µm, a ring width of 100~µm, and $R_K=R_s$. With $R_s/2\pi=99.34~\Omega$, the gap gives $99.34\ln1.2=18.11~\Omega$. The disc gives $99.34\times(1.266/50)\times1.013=2.55~\Omega$, and the ring $99.34\times(1.266/60)\times0.990=2.07~\Omega$. The sum is $22.73~\Omega$. Of the current, 63.7\% crosses within one $L$ of the rim.

Q: You have added up your own formula. What if the Bessel solution is wrong?

A: The same geometry was also cut into concentric rings 0.025~µm wide, joined by resistors and tied to the metals through $\rho_c$, with no Bessel function anywhere. That network gives $22.7325~\Omega$ against $22.7323~\Omega$ from~\eqref{eq:full}. A harder case, $a=2$, $b=3$, $c=5$~µm with $R_K=400~\Omega$/sq and the same $R_s$ and $\rho_c$, gives $167.206~\Omega$ from a network with rings 0.01~µm wide and $167.205~\Omega$ from the formula.

Q: And the simpler formulas?

A: With $a$ and the ring width held fixed, the resistances in ohms are:
\begin{center}
\begin{tabular}{rrrrr}
$d$ (µm) & Bessel & logarithmic & straight & straight $\times\,C$\\
5 & 14.275 & 14.269 & 14.963 & 14.261\\
10 & 22.732 & 22.722 & 24.897 & 22.696\\
40 & 62.323 & 62.301 & 84.499 & 62.084
\end{tabular}
\end{center}
At $d=10$~µm the logarithmic formula is low by 10.69~m$\Omega$, or 0.05\% of $R$. The $L^2$ and $L^3$ terms of~\eqref{eq:log} supply 9.73 and 0.95~m$\Omega$, which accounts for it.

Small discs are another matter. For a gap of 10~µm the logarithmic formula is low by 0.24\% of $R$ at $a=20$~µm, 2.5\% at 5~µm, 13\% at 2~µm and 37\% at 1~µm. In the last case equation~\eqref{eq:small} gives a disc term of $318+25=343~\Omega$, where the logarithmic formula has $R_sL/(2\pi a)=126~\Omega$. The difference, $217~\Omega$, accounts for the shortfall of $216~\Omega$ in a total of $592~\Omega$ to within about 1~$\Omega$.

\section{Extracting the contact resistivity}

Q: In the laboratory $\rho_c$ is the unknown. Does the formula run backwards?

A: Equation~\eqref{eq:log}, cut after the $L$ term, is linear in $R_s$ and $R_sL$. I took Bessel resistances for $d=5$, 10, 15, 20, 30 and 40~µm as data. A least-squares fit returns $R_s=624.4~\Omega$/sq, $L=1.267$~µm and $\rho_c=R_sL^2=1.002\times10^{-5}$~$\Omega\,$cm$^2$, within 0.2\% of the input.

A straight line through the same data, read with the unrolled formula, returns $429~\Omega$/sq, 3.33~µm and $4.8\times10^{-5}$~$\Omega\,$cm$^2$, nearly five times too much. The reason is curvature. $R(d)$ bends downward, so the fitted line crosses it twice, has a smaller slope than the curve at $d=0$, and lies above it there. The unrolled formula gives $\rho_c=2\pi a\,(\text{intercept})^2/(4\,\text{slope})$, which both errors increase.

Q: You set $R_K=R_s$. Could the fit reveal that this is false?

A: Not at this order. For large radii the contacts enter through $R_KL=\sqrt{R_K\rho_c}$. The fit calls this product $R_sL_{\rm fit}$ and reports
\begin{equation}
\rho_{\rm fit}=\frac{(R_KL)^2}{R_s}=\rho_c\,\frac{R_K}{R_s}.
\label{eq:bias}
\end{equation}
A bare surface can cause such a difference. If it depletes a depth $w$ of the layer, integrating Poisson's equation twice gives a surface barrier $\phi_s=enw^2/(2\varepsilon)$. With the rough values $\phi_s=0.5$~V and relative permittivity 9, $w=15.8$~nm. Suppose the layer under metal is not depleted, and hold the gap value $R_s$ fixed. Then $R_K/R_s=1-w/t=0.921$, and the fit returns $9.23\times10^{-6}$~$\Omega\,$cm$^2$, about 8\% low, as~\eqref{eq:bias} predicts. A contact that is itself a Schottky barrier also depletes the layer under the metal, and the difference shrinks. With a band bending of 0.265~V there, for example, the same depletion formula gives 11.5~nm, so $R_K/R_s=(200-15.8)/(200-11.5)=0.977$ and the fit is only about 2\% low. A metal that reacts with the layer may change $R_K$ by some other amount, which this model cannot supply.

\section{What a real device breaks}

Q: Your metals are perfect. Mine are not.

A: Take a metal of $R_m=0.15~\Omega$/sq, with current and voltage sharing one probe on each contact. From a central tip of radius 5~µm to the disc rim the metal adds $(R_m/2\pi)\ln10=0.055~\Omega$. For the ring, let current arrive uniformly around it and leave at one point. At angle $s$ from the probe each arm carries the fraction $(\pi-s)/2\pi$ of the current. The voltage between angle $\varphi$ and the probe is then proportional to $\varphi/2-\varphi^2/4\pi$, whose mean over $0<\varphi<\pi$ is $\pi/4-\pi/12=\pi/6$. For mid-radius 110~µm and width 100~µm this adds $(\pi/6)R_m(110/100)=0.086~\Omega$. The estimate treats the ring as narrow, which it is not, and leaves out the crowding of current at the probe tip, so it gives a size only. Added to the data, the two resistances raise the fitted $\rho_c$ to $1.05\times10^{-5}$~$\Omega\,$cm$^2$, about 5\% high. For a ring probe of radius 5~µm placed midway across the ring, the crowding adds roughly another $0.04~\Omega$, and the error becomes about 7\%. It is about 6\% with the probe 20~µm from the inner edge and about 8\% with it 20~µm from the outer edge.

Q: Is that the worst of it for a real GaN contact?

A: Not necessarily. In the examples above the metal raises the fitted $\rho_c$ by 5 to 8\%, while the difference between $R_K$ and $R_s$ lowers it by 2 to 8\%, depending on the depletion under the metal. An error in the gap width can matter as much: suppose every gap is 0.1~µm wider than drawn, with each metal edge drawn back by $\delta=0.05$~µm. To first order $\ln(b/a)$ then grows by $\delta(1/a+1/b)$, which has the form of the $L$ term, so the fit returns $L+\delta$ in place of $L$. The fitted $\rho_c$ is too high by the factor $(1+\delta/L)^2=1.08$, or about 8\%. A better contact is more exposed. At $\rho_c=10^{-6}$~$\Omega\,$cm$^2$, other values unchanged, the two contact terms shrink by about $\sqrt{10}$, from 4.6 to roughly $1.5~\Omega$. The same $0.14~\Omega$ of metal is then about a tenth of them, and $\rho_c$ goes as their square. The fit comes out about 17\% high, or about 23\% once the crowding at a probe midway across the ring is included.

Q: Current also has to move vertically in the layer.

A: For a layer of resistivity $R_Kt$, a potential $e^{-kx}\cos kz$, with $z$ measured from the insulating bottom, satisfies the contact condition if $k\tan kt=R_Kt/\rho_c=t/L^2$. For small $kt$, $\tan kt\simeq kt(1+k^2t^2/3)$, hence $1/k\simeq L(1+t^2/6L^2)$. This predicts a 0.42\% rise of the contact term. A two-dimensional solution for a straight edge gives 0.40\%, and it moved by 0.007\% of the contact term when the mesh spacing was halved. The effect is this small only while $L\gg t$. For the better contact, with $\rho_c=10^{-6}$~$\Omega\,$cm$^2$, the contact term rises by nearly 4\%, and the $\rho_c$ inferred from it by more than 7\%.

Q: And a Schottky contact is a diode. Why should it be ohmic?

A: It is ohmic if the voltage across it is small. At 1~mA the drop at the disc rim is 2.5~mV, against $kT/e=25.9$~mV. Replacing both interfaces by ideal diodes with the same zero-bias slope changes $R$ by $-0.06$\% when the disc is positive. The disc is then forward biased and the ring reverse biased, so their deviations, $-0.18$\% and $+0.12$\% of $R$, oppose each other. With the polarity reversed the change is $+0.07$\%. The diode is only a sample law. The tunnelling energy $E_{00}=(e\hbar/2)\sqrt{n/m\varepsilon}$, with mass $m=0.2\,m_e$, is 19.6~meV, comparable with $kT$, so tunnelling should share in the conduction.

The density is 0.89 of the effective density of states, so the electrons are on the border of degeneracy. That affects how $\rho_c$ and $\mu$ come about, not equation~\eqref{eq:full}, which takes them as given at the temperature of use. At a current of 1~mA the peak lateral field in the gap is $2\times10^{-5}$~MV/cm, far below a rough breakdown field of 3~MV/cm. The depleted surface assumed above has a much larger vertical field, $2\phi_s/w\simeq0.6$~MV/cm, which is also below breakdown. The estimated self-heating at this current is 0.003~K, for a thick substrate with a thermal conductivity of 35~W/mK.

\section*{Numbers as computed}
\begin{verbatim}
layer: thickness 200 nm, density 2.0e+18 cm^-3, T 300 K
mobility 250 cm2/Vs, rho_c 1.0e-05 ohm cm2
sheet resistance R_s = 624.15 ohm/sq
transfer length L = 1.2658 um
disc radius a = 50 um, ring width = 100 um, a/L = 39.50
gap 10 um: gap term = 18.1112 ohm
gap 10 um: disc term = 2.5472 ohm
gap 10 um: ring term = 2.0739 ohm
gap 10 um: R Bessel = 22.73229 ohm, network = 22.73251 ohm
small disc a=2 b=3 c=5 um, R_K=400 ohm/sq: Bessel = 167.2047 ohm
  same, network = 167.2056 ohm
current share within L of disc rim = 0.6369
log formula error, gap 10 um = 10.689 mohm
  second-order term 9.726 mohm, third 0.954 mohm
x^3 tail at x=400: I0/I1 0.3762, K0/K1 -0.3738
gap(um)  R Bessel(ohm)  R log(ohm)  R straight(ohm)  R with C(ohm)
    5      14.2753      14.2687      14.9632      14.2614
   10      22.7323      22.7216      24.8968      22.6962
   15      30.5255      30.5116      34.8305      30.4609
   20      37.7515      37.7350      44.7642      37.6548
   30      50.7952      50.7751      64.6315      50.6284
   40      62.3234      62.3006      84.4989      62.0841
disc radius(um), gap 10 um: R Bessel(ohm), log formula error(%)
    1     591.5455    -36.545
    2     290.1266    -13.371
    5     146.3697     -2.533
   20      50.8790     -0.242
ring of width 3L: F rises by 0.00497, 2exp(-6) = 0.00496
log fit: R_s = 624.37 ohm/sq, L = 1.2665 um
log fit: rho_c = 1.0015e-05 ohm cm2
straight-line fit: R_s = 428.86 ohm/sq, L = 3.3325 um
straight-line fit: rho_c = 4.763e-05 ohm cm2
vertical flow: contact term shift = 0.403 %
  estimate t^2/(6L^2) = 0.416 %, mesh shift -0.0069 %
metal 0.15 ohm/sq, probe tip radius 5 um
  added: disc 0.0550 ohm, ring (gap 10 um) 0.0864 ohm
  fitted rho_c with metal resistance = 1.054e-05 ohm cm2
surface barrier 0.5 eV, relative permittivity 9
  depletion 15.77 nm, R_K/R_s = 0.9212
  fitted rho_c with this R_K = 9.227e-06 ohm cm2
test current 1 mA: disc-edge interface drop 2.547 mV
  thermal voltage kT/e = 25.85 mV
  diode-law interface changes R by -0.0622 %
tunnelling energy E00 = 19.57 meV (mass 0.2 m_e)
degeneracy: density/N_c = 0.891
peak gap field = 1.99e-05 MV/cm, rough breakdown 3 MV/cm
self-heating = 0.0027 K (substrate 35 W/mK)
\end{verbatim}
